# Mach-Zehnder extinction ratio with unequal arms and the limits of phase adjustment: a program that tests the result

```python
# Result under test: at one output of a Mach-Zehnder modulator, contributions
# of amplitudes u and v give, under a full phase sweep,
#     ER = ((u + v)/(u - v))**2 = coth(|Delta| ln10 / 40)**2,
# with Delta = 20 log10(u/v) in dB. Phase shifters in the two arms leave
# u and v unchanged, so they cannot lower the minimum power below (u - v)**2.
# A phase shifter inside a combiner built from two couplers can change u and v.
# D: arm amplitude imbalance before the combiner (dB, arm 1 over arm 2).
# C: combiner imbalance, through over cross (dB).
# Output 1 has Delta1 = D + C, output 2 has Delta2 = D - C.
# A device is (power fraction into arm 1, loss 1 in dB, loss 2 in dB,
#              power through-fraction of the combiner).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

LN10 = np.log(10.0)


def coupler(through):
    """Lossless coupler from coupled-mode propagation."""
    angle = np.arccos(np.sqrt(through))
    return expm(1j * angle * np.array([[0.0, 1.0], [1.0, 0.0]]))


def port_powers(phase1, phase2, device):
    """Both output powers for unit input power, by field propagation."""
    split, loss1, loss2, through = device
    start = coupler(split)[:, 0]
    arm1 = start[0] * 10 ** (-loss1 / 20) * np.exp(1j * np.asarray(phase1))
    arm2 = start[1] * 10 ** (-loss2 / 20) * np.exp(1j * np.asarray(phase2))
    m = coupler(through)
    return (abs(m[0, 0] * arm1 + m[0, 1] * arm2) ** 2,
            abs(m[1, 0] * arm1 + m[1, 1] * arm2) ** 2)


def sweep(port, device):
    """Numerical minimum, maximum and null phase when arm 1 is swept."""
    grid = np.linspace(0, 2 * np.pi, 73)
    coarse = port_powers(grid, 0.0, device)[port]

    def refine(sign, centre):
        return minimize_scalar(
            lambda p: sign * float(port_powers(p, 0.0, device)[port]),
            bounds=(centre - 0.1, centre + 0.1), method="bounded",
            options={"xatol": 1e-10})
    low = refine(1, grid[np.argmin(coarse)])
    high = refine(-1, grid[np.argmax(coarse)])
    return low.fun, -high.fun, low.x


def swept_er_db(port, device):
    low, high, _ = sweep(port, device)
    return 10 * np.log10(high / low)


def imbalances(device):
    split, loss1, loss2, through = device
    d = 10 * np.log10(split / (1 - split)) + loss2 - loss1
    c = 10 * np.log10(through / (1 - through))
    return d, c


def formula_er_db(delta):
    return -20 * np.log10(np.tanh(abs(delta) * LN10 / 40))


def blocked_arm_powers(port, device):
    """Power at a port from arm 1 alone and from arm 2 alone."""
    split, loss1, loss2, through = device
    only1 = port_powers(0.0, 0.0, (split, loss1, np.inf, through))[port]
    only2 = port_powers(0.0, 0.0, (split, np.inf, loss2, through))[port]
    return float(only1), float(only2)


# Random devices: swept extrema against the closed formula.
rng = np.random.default_rng(7)
for _ in range(40):
    trial = (rng.uniform(0.3, 0.7), rng.uniform(0, 6),
             rng.uniform(0, 6), rng.uniform(0.3, 0.7))
    d, c = imbalances(trial)
    seen = []
    for port, delta in enumerate((d + c, d - c)):
        low, high, _ = sweep(port, trial)
        assert abs(low / high - np.tanh(delta * LN10 / 40) ** 2) < 1e-10
        p1, p2 = blocked_arm_powers(port, trial)
        seen.append(10 * np.log10(p1 / p2))
        assert abs(seen[-1] - delta) < 1e-9
    assert max(abs(seen[0]), abs(seen[1])) >= abs(d) - 1e-9

# Worked device, rough typical values for a silicon depletion modulator.
device = (0.52, 3.0, 3.5, 0.51)
D, C = imbalances(device)
delta1, delta2 = D + C, D - C
low1, high1, null1 = sweep(0, device)
er1, er2 = swept_er_db(0, device), swept_er_db(1, device)
assert abs(er1 - formula_er_db(delta1)) < 1e-6
assert abs(er2 - formula_er_db(delta2)) < 1e-6

# Phase shifters in both arms, scanned together, cannot beat the amplitude floor.
angles = np.arange(180) * 2 * np.pi / 180
ph1, ph2 = np.meshgrid(angles, angles)
both = port_powers(ph1, ph2, device)
for port in (0, 1):
    p1, p2 = blocked_arm_powers(port, device)
    floor = (np.sqrt(p1) - np.sqrt(p2)) ** 2
    assert floor > 1e-5 and abs(both[port].min() - floor) < 1e-12
total = both[0] + both[1]
assert np.ptp(total) < 1e-12

# Cure A: retune the combiner. Cure B: attenuate arm 1.
ratio = 10 ** (D / 10)
through_cure = 1 / (1 + ratio)
cure_a = device[:3] + (through_cure,)
cure_b = (device[0], device[1] + delta1, device[2], device[3])
low_a, high_a, _ = sweep(0, cure_a)
low_b, high_b, _ = sweep(0, cure_b)
assert low_a / high_a < 1e-12 and low_b / high_b < 1e-12
er2_a, er2_b = swept_er_db(1, cure_a), swept_er_db(1, cure_b)
assert abs(er2_a - formula_er_db(2 * D)) < 1e-6
assert abs(er2_b - formula_er_db(2 * C)) < 1e-6
peak_cost = 10 * np.log10(high1 / high_b)

# Imbalance allowed for a target ER: root of the swept result vs inverse law.
allowed = {}
for target in (20, 30, 40):
    allowed[target] = 40 / LN10 * np.arctanh(10 ** (-target / 20))
    root = brentq(lambda x: swept_er_db(0, (0.5, 0.0, x, 0.5)) - target,
                  0.05, 5.0, xtol=1e-10)
    assert abs(root - allowed[target]) < 1e-6
approx_er1 = 20 * np.log10(40 / (LN10 * delta1))
assert abs(approx_er1 - er1) < 0.02

# Abrupt symmetric silicon junction; lengths in cm, rough material values.
wavelength, arm_length, guide_width = 1.55e-4, 0.3, 500e-7
doping, intrinsic, temperature, drive = 3e17, 1e10, 300.0, 2.0
permittivity = 11.7 * const.epsilon_0 / 100
built_in = (2 * const.k * temperature / const.e) * np.log(doping / intrinsic)


def depletion_width(reverse):
    return np.sqrt(4 * permittivity * (built_in + reverse)
                   / (const.e * doping))


width0, width2 = depletion_width(0.0), depletion_width(drive)
peak_field = 2 * (built_in + drive) / width2
x = np.linspace(-width2 / 2, width2 / 2, 4001)
charge = -const.e * doping * np.sign(x)
field = cumulative_trapezoid(charge / permittivity, x, initial=0)
assert abs(np.max(abs(field)) / peak_field - 1) < 2e-3
assert abs(abs(np.trapezoid(field, x) if hasattr(np, "trapezoid")
               else np.trapz(field, x)) / (built_in + drive) - 1) < 2e-3

# Rough empirical index and absorption changes of electrons plus holes.
index_sum = 8.8e-22 * doping + 8.5e-18 * doping ** 0.8
absorption_sum = (8.5e-18 + 6.0e-18) * doping
removed = (width2 - width0) / (2 * guide_width)
swing = 2 * np.pi / wavelength * removed * index_sum * arm_length
loss_drop = 10 / LN10 * removed * absorption_sum * arm_length
doping_loss = (10 / LN10 * absorption_sum * arm_length
               * (guide_width - width0) / (2 * guide_width))
driven1 = (device[0], device[1] - loss_drop, device[2], device[3])
driven2 = (device[0], device[1], device[2] - loss_drop, device[3])
er_driven1, er_driven2 = swept_er_db(0, driven1), swept_er_db(0, driven2)
assert er_driven1 < er1 < er_driven2


def er_after_phase(phase):
    """On/off power ratio for a pure phase step away from the null."""
    return 1 + (10 ** (er1 / 10) - 1) * np.sin(phase / 2) ** 2


on_pure = float(port_powers(null1 + swing, 0.0, device)[0])
on_full = float(port_powers(null1 + swing, 0.0, driven1)[0])
assert abs(on_pure / low1 / er_after_phase(swing) - 1) < 1e-5
er_swing = 10 * np.log10(on_pure / low1)
er_swing_full = 10 * np.log10(on_full / low1)

# Other neglected effects, each taken alone, at output 1.
thermo_optic, heater_length, length_difference = 1.8e-4, 0.02, 0.01
heater_rise = wavelength / (2 * heater_length * thermo_optic)
heater_loss = 2.0 * heater_length
er_heater = formula_er_db(delta1 + heater_loss)
drift_phase = 2 * np.pi / wavelength * length_difference * thermo_optic
drift_low = float(port_powers(null1 + drift_phase, 0.0, device)[0])
er_drift = 10 * np.log10(high1 / drift_low)
linewidth, group_index = 1e6, 4.0
delay = group_index * length_difference / (100 * const.c)
decay = np.pi * linewidth * delay
lorentz = 2 / np.pi * quad(lambda y: 1 / (1 + y * y), 0, np.inf,
                           weight="cos", wvar=0.3)[0]
assert abs(lorentz - np.exp(-0.3)) < 1e-6
u2, v2 = blocked_arm_powers(0, device)
line_floor = 2 * np.sqrt(u2 * v2) * (-np.expm1(-decay)) / high1
stray = 1e-4
er_stray = -10 * np.log10(low1 / high1 + stray)

print(f"Power fraction into arm 1: {device[0]:.2f}")
print(f"Arm losses 1, 2: {device[1]:.1f}, {device[2]:.1f} dB")
print(f"Combiner through-fraction: {device[3]:.2f}")
print(f"Arm imbalance D: {D:.3f} dB")
print(f"Combiner imbalance C: {C:.3f} dB")
print(f"Imbalance at outputs 1, 2: {delta1:.3f}, {delta2:.3f} dB")
print(f"Output 1 amplitudes u, v (input 1): {u2**0.5:.4f}, {v2**0.5:.4f}")
print(f"Output 1 peak power / input: {high1:.4f}")
print(f"Output 1 minimum power / input: {low1:.6f}")
print(f"Swept ER at outputs 1, 2: {er1:.2f}, {er2:.2f} dB")
print(f"Small-imbalance estimate, output 1: {approx_er1:.2f} dB")
for target, value in allowed.items():
    print(f"Imbalance allowed for ER {target} dB: {value:.3f} dB")
print(f"Retuned combiner through-fraction: {through_cure:.4f}")
print(f"Retuned: output 2 imbalance {2*D:.3f} dB, ER {er2_a:.2f} dB")
print(f"Arm 1 attenuated by {delta1:.3f} dB: output 2 ER {er2_b:.2f} dB")
print(f"Peak power cost of attenuation, output 1: {peak_cost:.2f} dB")
print(f"Wavelength: {wavelength*1e7:.0f} nm")
print(f"Arm length: {arm_length*10:.1f} mm")
print(f"Guide width: {guide_width*1e7:.0f} nm")
print(f"Doping each side: {doping:.1e} cm^-3; T = {temperature:.0f} K")
print(f"Built-in voltage: {built_in:.3f} V; reverse drive: {drive:.1f} V")
print(f"Depletion width 0 V, driven: {width0*1e7:.1f}, {width2*1e7:.1f} nm")
print(f"Peak junction field, driven: {peak_field/1e6:.3f} MV/cm")
print(f"Free-carrier arm loss at 0 V: {doping_loss:.2f} dB")
print(f"Phase swing from drive: {swing/np.pi:.3f} pi rad")
print(f"Arm loss drop from drive: {loss_drop:.3f} dB")
print(f"Swept ER, output 1, arm 1 held driven: {er_driven1:.2f} dB")
print(f"Swept ER, output 1, arm 2 held driven: {er_driven2:.2f} dB")
print(f"On/off ratio for this swing, phase only: {er_swing:.2f} dB")
print(f"On/off ratio with arm 1 loss change: {er_swing_full:.2f} dB")
print(f"Heater length: {heater_length*1e4:.0f} um")
print(f"Thermo-optic slope: {thermo_optic:.1e} K^-1")
print(f"Heater rise for pi: {heater_rise:.1f} K")
print(f"Heater-section loss: {heater_loss:.3f} dB")
print(f"ER if imbalance grew by that loss: {er_heater:.2f} dB")
print(f"Arm length difference: {length_difference*1e4:.0f} um")
print(f"Phase error for 1 K ambient drift: {drift_phase:.4f} rad")
print(f"ER with that drift uncorrected: {er_drift:.2f} dB")
print(f"Laser linewidth: {linewidth/1e6:.0f} MHz; group index {group_index:.1f}")
print(f"Linewidth floor / peak: {10*np.log10(line_floor):.1f} dB")
print(f"Stray light / peak: {10*np.log10(stray):.0f} dB")
print(f"ER with stray light: {er_stray:.2f} dB")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Power fraction into arm 1: 0.52
Arm losses 1, 2: 3.0, 3.5 dB
Combiner through-fraction: 0.51
Arm imbalance D: 0.848 dB
Combiner imbalance C: 0.174 dB
Imbalance at outputs 1, 2: 1.021, 0.674 dB
Output 1 amplitudes u, v (input 1): 0.3646, 0.3241
Output 1 peak power / input: 0.4743
Output 1 minimum power / input: 0.001636
Swept ER at outputs 1, 2: 24.62, 28.23 dB
Small-imbalance estimate, output 1: 24.61 dB
Imbalance allowed for ER 20 dB: 1.743 dB
Imbalance allowed for ER 30 dB: 0.550 dB
Imbalance allowed for ER 40 dB: 0.174 dB
Retuned combiner through-fraction: 0.4514
Retuned: output 2 imbalance 1.695 dB, ER 20.24 dB
Arm 1 attenuated by 1.021 dB: output 2 ER 33.98 dB
Peak power cost of attenuation, output 1: 0.53 dB
Wavelength: 1550 nm
Arm length: 3.0 mm
Guide width: 500 nm
Doping each side: 3.0e+17 cm^-3; T = 300 K
Built-in voltage: 0.890 V; reverse drive: 2.0 V
Depletion width 0 V, driven: 87.6, 157.8 nm
Peak junction field, driven: 0.366 MV/cm
Free-carrier arm loss at 0 V: 2.34 dB
Phase swing from drive: 0.293 pi rad
Arm loss drop from drive: 0.398 dB
Swept ER, output 1, arm 1 held driven: 21.77 dB
Swept ER, output 1, arm 2 held driven: 28.91 dB
On/off ratio for this swing, phase only: 17.65 dB
On/off ratio with arm 1 loss change: 17.91 dB
Heater length: 200 um
Thermo-optic slope: 1.8e-04 K^-1
Heater rise for pi: 21.5 K
Heater-section loss: 0.040 dB
ER if imbalance grew by that loss: 24.29 dB
Arm length difference: 100 um
Phase error for 1 K ambient drift: 0.0730 rad
ER with that drift uncorrected: 23.21 dB
Laser linewidth: 1 MHz; group index 4.0
Linewidth floor / peak: -56.8 dB
Stray light / peak: -40 dB
ER with stray light: 24.50 dB
ALL CHECKS PASSED
```
